\section*{How well one special displacement reproduces thermal averages in a crystal, part 3}

In Hartree atomic units and with adiabatic, harmonic nuclei, one special displacement of a periodic supercell of $N$ cells is to reproduce the thermal average of an observable $O$ per cell. The displacements are $u_{p\kappa}=\frac{1}{\sqrt{NM_\kappa}}\sum_{q\nu}e_{\kappa\nu}(q)\,e^{iq\cdot p}\,z_{q\nu}$, with $q$ in radians per cell, masses $M_\kappa$, and $e_\nu(q)$ the eigenvectors of the dynamical matrix $\mathcal D(q)$, with eigenvalues $\omega_{q\nu}^2$. Thermal $z$ is Gaussian, with $\sigma^2=\frac{1}{2\omega}\coth\frac{\omega}{2kT}$ and, for $kT\gg\omega$, the second form below:
\begin{equation}
\langle z_{q\nu}^*z_{q'\nu'}\rangle=\delta_{qq'}\delta_{\nu\nu'}\sigma_{q\nu}^2 .
\label{eq:cov}
\end{equation}
\begin{equation}
\sigma^2=\frac{kT}{\omega^2}+\frac{1}{12kT}+\dots,
\label{eq:classical}
\end{equation}
Acoustic modes at $q=0$ have $\sigma=0$. The set $\mathcal A$ holds the points $q\equiv-q$, $\mathcal B$ one of each other pair $\pm q$.

Averaging over $\pm u$ removes the linear part $O_1$. With $\Phi(q)$ the transformed second derivatives of $NO$, the quadratic part is
\begin{equation}
O_2=\frac1{2N}\sum_q z_q^\dagger D(q)z_q,\qquad
D(q)=e(q)^\dagger M^{-1/2}\Phi(q)M^{-1/2}e(q).
\label{eq:O2}
\end{equation}
\begin{equation}
\langle O_1\rangle=0,\qquad\langle O_2\rangle=\frac1{2N}\sum_{q\nu}D_{\nu\nu}(q)\,\sigma_{q\nu}^2 .
\label{eq:avg}
\end{equation}
Common phases, $z_{q\nu}\to e^{i\theta_q}z_{q\nu}$ with $\theta_{-q}=-\theta_q$, leave $O_2$ unchanged. Setting $z_{q\nu}=S_{q\nu}\sigma_{q\nu}$, $S_{-q\nu}=S_{q\nu}=\pm1$, gives the error
\begin{equation}
\epsilon\equiv O_2(S\sigma)-\langle O_2\rangle=\frac1N\sum_q\sum_{\nu<\nu'}S_{q\nu}S_{q\nu'}F_{\nu\nu'}(q),\qquad
F_{\nu\nu'}=\sigma_{q\nu}\sigma_{q\nu'}\,\mathrm{Re}D_{\nu\nu'}(q),
\label{eq:eps}
\end{equation}
If blocks of $L$ neighbouring points take signs from the rows of a Hadamard matrix $\mathsf H_L$,
\begin{equation}
|\epsilon|\le\sum_{\nu<\nu'}\Big[\frac LN\sum_{\rm blocks}\mathrm{osc}\,F_{\nu\nu'}+\frac1N\sum_{q\ \rm leftover}|F_{\nu\nu'}(q)|\Big].
\label{eq:bound}
\end{equation}
Here $\mathrm{osc}\,F=\max F-\min F$ over a block. The theorem: $\epsilon\to0$ for bounded, Riemann-integrable $F$. Conclusion (iii): in one dimension, with total variation $V$ of $F$ on $[0,\pi]$, $\epsilon=O(1/N)$. The zone average of $F$ is $\bar F$.

The example is the Rice--Mele chain: atoms $A,B$, on-site energies $\pm\Delta$, stretches $d_{p1}=u_{pB}-u_{pA}$, $d_{p2}=u_{p+1,A}-u_{pB}$, spring constants $K_b$, hoppings $-t_be^{-\beta d}$. Parameters: $\Delta=0.05$, $t_1=0.10$, $t_2=0.07$ Ha; $\beta=1$ bohr$^{-1}$; $K_1=0.15$, $K_2=0.10$ Ha/bohr$^2$; $M_A=40000$, $M_B=80000$ electron masses; $T=300$ K. The observable is the zone-averaged gap, $O=\frac1N(\sum_c\varepsilon_c-\sum_v\varepsilon_v)$, over upper ($c$) and lower ($v$) levels. In the gauge $e_{A\nu}(q)>0$, $d=G(q)u$, $G=\begin{pmatrix}-1&1\\e^{iq}&-1\end{pmatrix}$, $\mathcal D_{AB}=-\frac{K_1+K_2e^{-iq}}{\sqrt{M_AM_B}}$, and $\Phi(q)=G^\dagger\chi(q)G$ with
\begin{equation}
\chi_{aa'}\equiv\frac{\partial^2(NO)}{\partial d_a\partial d_{a'}}=2\beta^2t_a\langle\hat X_a\rangle\delta_{aa'}
+4\beta^2t_at_{a'}\sum_{vc}\frac{X_a^{vc}X_{a'}^{vc}}{\varepsilon_c-\varepsilon_v}.
\label{eq:chi}
\end{equation}
where $\hat X_a$ is the hopping operator of bond $a$, $\langle\hat X_a\rangle=\sum_v\langle v|\hat X_a|v\rangle$ and $X_a^{vc}=\langle v|\hat X_a|c\rangle$.

\subsection{Alternating signs and the bound}

With two branches $L=2$, and the rows of $\mathsf H_2$ are $(+,+)$ and $(+,-)$. On the grid $q_j=2\pi j/N$ with $N$ a multiple of four take $S_{\rm ac}=1$, $S_{\rm op}=(-1)^j$, which respects $S_{-q}=S_q$. The set $\mathcal B$ is $j=1,\dots,N/2-1$, an odd number of points. Pairing $(1,2),(3,4),\dots$ leaves $j=N/2-1$ and its mirror image, and $\mathcal A$ adds $F(0)=0$ and $F(\pi)$. Inequality \eqref{eq:bound} becomes
\begin{equation}
|\epsilon|\le\frac{2V+3\max|F|}{N}.
\label{eq:bound1}
\end{equation}
Here $F(\pi)=-1.8805\times10^{-4}$ Ha is also the largest value in size. The bound at $N=64$ is $1.469\times10^{-5}$ Ha, which is $5\times1.8805\times10^{-4}/64$; so $V=|F(\pi)|$, and $F$ falls monotonically on the grid from zero to $F(\pi)$.

\subsection{The actual size of the error}

The actual error can be found because $(-1)^j=e^{-iq_jN/2}$. Insert the Fourier series $F(q)=\sum_n\hat F_ne^{inq}$ in \eqref{eq:eps}; the grid sum $\tfrac1N\sum_je^{i(n-N/2)q_j}$ is one when $n-N/2$ is a multiple of $N$ and zero otherwise, so
\begin{equation}
\epsilon=\frac1N\sum_{j=0}^{N-1}(-1)^jF(q_j)=\sum_{l\ \rm odd}\hat F_{lN/2}.
\label{eq:alias}
\end{equation}
For analytic $F$ this is exponentially small in $N$. The acoustic branch spoils analyticity at $q=0$. The function $\mathrm{Re}D_{\rm ac,op}$ is analytic, even because $D(-q)=D(q)^*$, and zero at $q=0$ because $G(0)$ annihilates the uniform displacement; hence it is $q^2$ times an even analytic function. The $O(q)$ part of $D_{\rm ac,op}$ is odd and therefore imaginary, and does not enter $F$. The width $\sigma^2$ is an even function of $\omega$ with the double pole of \eqref{eq:classical}, and $\omega_{\rm ac}^2$ is $q^2$ times a positive even analytic function, so $\sigma_{\rm ac}$ is $1/|q|$ times such a function. The optical width is analytic and even. Together, for $T>0$,
\begin{equation}
F(q)=c|q|+c'|q|^3+\dots\quad(q\to0),
\end{equation}
which is continuous with the value $F(0)=0$ assigned to the excluded translation.

Integrate $\hat F_n=\tfrac1{2\pi}\int_0^{2\pi}Fe^{-inq}dq$ by parts. The first boundary term vanishes since $F$ is continuous and periodic, leaving $\hat F_n=\frac1{2\pi in}\int F'e^{-inq}dq$. In the second step $F'(0^+)=c$ and $F'(2\pi^-)=-c$:
\begin{equation}
\int_0^{2\pi}F'e^{-inq}dq=\frac{F'(2\pi^-)-F'(0^+)}{-in}+\frac1{in}\int_0^{2\pi}F''e^{-inq}dq=\frac{2c}{in}+\frac1{in}\int_0^{2\pi}F''e^{-inq}dq .
\end{equation}
Thus $\hat F_n=-c/(\pi n^2)-n^{-2}\widehat{(F'')}_n$. Away from the origin's delta function $F''=6c'|q|+\dots$ has the same kind of kink, so its coefficient is $O(n^{-2})$ and $\hat F_n=-c/(\pi n^2)+O(n^{-4})$. Summing over positive and negative odd $l$ with $\sum_{l=1,3,\dots}l^{-2}=\pi^2/8$,
\begin{equation}
\epsilon\simeq-2\,\frac{c}{\pi}\,\frac{4}{N^2}\,\frac{\pi^2}{8}=-\frac{\pi c}{N^2}.
\label{eq:asym}
\end{equation}
For equal signs the same argument selects $n=lN$ for all integers $l$. The term $l=0$ is $\bar F$, and $\sum_{l\ge1}l^{-2}=\pi^2/6$ gives
\begin{equation}
\epsilon_{\rm equal}\simeq\bar F-\frac{\pi c}{3N^2}.
\label{eq:equal}
\end{equation}
At $T=0$, $\sigma_{\rm ac}\propto|q|^{-1/2}$, the singularity is $|q|^{3/2}$, and \eqref{eq:asym} does not apply.

The slope, taken as $F(q)/q$ at small $q$, is $c=-1.09915\times10^{-4}$ Ha/rad, and quadrature gives $\bar F=-1.09086\times10^{-4}$ Ha. At $N=64$, \eqref{eq:asym} is $\pi\times1.09915\times10^{-4}/4096=8.430\times10^{-8}$ Ha. All entries below are in Ha; $\epsilon$ is $O_2$ from diagonalization minus the average \eqref{eq:avg} evaluated with \eqref{eq:chi}.
\begin{center}
\begin{tabular}{rccc}
$N$ & $\epsilon$ & $-\pi c/N^2$ & bound \eqref{eq:bound1}\\
32 & $3.148\times10^{-7}$ & $3.372\times10^{-7}$ & $2.938\times10^{-5}$\\
64 & $8.44\times10^{-8}$ & $8.43\times10^{-8}$ & $1.469\times10^{-5}$\\
128 & $2.11\times10^{-8}$ & $2.11\times10^{-8}$ & $7.346\times10^{-6}$
\end{tabular}
\end{center}
The program asserts \eqref{eq:eps} to $2\times10^{-10}$ Ha and the bound at each $N$, and \eqref{eq:asym} within 5 per cent at $N=128$. It also asserts that the phase $e^{i\pi/4}$ and random common signs leave $O_2$ unchanged. The error lies below its bound by factors of about 93, 174 and 348, and at $N=64$ it is $5\times10^{-5}$ of $\langle O_2\rangle$. With equal signs the errors are $-1.08974\times10^{-4}$, $-1.09058\times10^{-4}$ and $-1.09079\times10^{-4}$ Ha, or 6.5 per cent of $\langle O_2\rangle$, and they do not decay. The program asserts only $|\epsilon_{\rm equal}-\bar F|<\pi|c|/N^2$; the sharper form \eqref{eq:equal} gives $-1.09086\times10^{-4}+8.43\times10^{-8}/3=-1.09058\times10^{-4}$ Ha at $N=64$, matching the printed value.

At $N=32$ the error lies about 7 per cent below \eqref{eq:asym}, while at $N=64$ the two agree within the finite-difference tolerance. A correction of relative order $N^{-2}$ would shrink only fourfold, so the deviation has another source. A conjecture, not tested: $F$ contains the product $e_{A,\rm ac}e_{A,\rm op}=|\mathcal D_{AB}|/(\omega_{\rm op}^2-\omega_{\rm ac}^2)$, whose continuation has square-root branch points where $K_1+K_2e^{\mp iq}=0$, at distance $\ln(K_1/K_2)$ from the real axis. They would add to \eqref{eq:alias} a term that decays as $(K_2/K_1)^{N/2}$ times a power of $N$, and the exponential factor is squared when $N$ doubles.

\subsection{The reference value itself depends on $N$}

The thermal averages are $\langle O_2\rangle=1.678967\times10^{-3}$, $1.685344\times10^{-3}$ and $1.688532\times10^{-3}$ Ha for $N=32$, $64$, $128$. The drift has a definite cause. By the argument used for $F$, $D_{\rm ac,ac}$ is $q^2$ times an even analytic function and $\sigma_{\rm ac}^2$ is $q^{-2}$ times one, so the summand of \eqref{eq:avg} is analytic with a finite limit $2A=\lim_{q\to0}D_{\rm ac,ac}\sigma^2_{\rm ac}$. A full grid sum of an analytic periodic function converges exponentially, but the acoustic term at $q=0$ is absent, so $\langle O_2\rangle_N\simeq\langle O_2\rangle_\infty-A/N$. Physically, a ring of fixed length cannot take a uniform strain. The differences give $A/64=6.377\times10^{-6}$ Ha and $A/128=3.188\times10^{-6}$ Ha, hence $A=4.08\times10^{-4}$ Ha from both. At $N=64$ this finite-size shift, $6.4\times10^{-6}$ Ha relative to the infinite chain, is far larger than $\epsilon$. It belongs to the supercell and is shared by any sampling method within it.

\section{Fourth order and the use of the free phase}

The theorem concerns $O_1+O_2$. For a single mode the quartic term was wrong by a factor of three, and the crystal can be worse or better, depending on the common phases that $O_2$ ignores. Take the stretch of bond 1 in the chain and define $W_\nu(q)=(GM^{-1/2}e_\nu)_1\,\sigma_{q\nu}$, a bounded function with $W(-q)=W(q)^*$. In thermal equilibrium $d_p$ is a linear combination of independent Gaussian variables, so it is Gaussian, $\langle d^2\rangle=\tfrac1N\sum_{q\nu}|W_\nu|^2$ and $\langle d^4\rangle=3\langle d^2\rangle^2$.

With the periodic signs,
\begin{equation}
d_p=\frac1{\sqrt N}\sum_j\big[W_{\rm ac}(q_j)+(-1)^jW_{\rm op}(q_j)\big]e^{iq_jp}=\sqrt N\,\big[w_{\rm ac}(p)+w_{\rm op}(p+N/2)\big],
\end{equation}
where $w_\nu(p)=\tfrac1N\sum_jW_\nu(q_j)e^{iq_jp}$ tends to a Fourier coefficient that does not depend on $N$. The optical coefficients decay exponentially. The acoustic ones decay as $1/p$, since $W_{\rm ac}\sim q/|q|$ jumps at the origin. The stretch $d_p$ is concentrated near the cells $p=0$ and $p=N/2$, with a height proportional to $\sqrt N$. The two peaks separate as $N$ grows, the sums of fourth powers converge, and
\begin{equation}
\frac1N\sum_pd_p^4\simeq N\sum_p\big[w_{\rm ac}(p)^4+w_{\rm op}(p)^4\big].
\end{equation}
The site average of $d^2$ is a lattice-periodic quadratic observable and converges to its thermal value; the site average of $d^4$ diverges in proportion to $N$. The ratio to $\langle d^2\rangle^2$ is $141.88$ at $N=256$ and $283.47$ at $N=512$, against the thermal value $3$; the program asserts the doubling within $0.05$. Any sign pattern of fixed period in the wave-vector index $j$ is a finite sum of phases $e^{iq_jp_0}$ and produces a finite number of such peaks. In this regime the Taylor expansion that underlies the theorem is evaluated at bond stretches that grow as $\sqrt N$, so the fourth-order remainder is expected to grow with the supercell instead of settling. The program shows this growth for $d^4$ only; the full gap is computed at a single size.

Now multiply all branches at $\pm q_j$ by an independent random sign $\eta_j$. By the phase freedom $O_2$ is unchanged. With $a_j=W_{\rm ac}(q_j)+(-1)^jW_{\rm op}(q_j)$,
\begin{equation}
d_p=\frac1{\sqrt N}\sum_{j=0}^{N/2}\eta_j\alpha_j(p),\qquad
\alpha_j=\begin{cases}2\,\mathrm{Re}(a_je^{iq_jp}),&q_j\in\mathcal B,\\ a_je^{iq_jp}\ (\text{real}),&q_j\in\mathcal A.\end{cases}
\end{equation}
The mean of $\eta_i\eta_j\eta_k\eta_l$ is one if the indices are equal in pairs and zero otherwise. The three pairings count the case of four equal indices three times instead of once, so
\begin{equation}
\mathrm E\,d_p^4=3v_p^2-\frac2{N^2}\sum_j\alpha_j^4,\qquad v_p=\frac1N\sum_j\alpha_j^2 .
\end{equation}
The second term is $O(1/N)$ for bounded $a_j$. On $\mathcal B$, $\alpha_j^2=2|a_j|^2+2\,\mathrm{Re}(a_j^2e^{2iq_jp})$. Using $a_{-j}=a_j^*$ to extend the sums to the whole grid,
\begin{equation}
v_p=\bar v+r_p,\qquad\bar v=\frac1N\sum_{\text{all }j}|a_j|^2,\qquad r_p=\frac1N\sum_{q_j\notin\mathcal A}a_j^2e^{2iq_jp}.
\end{equation}
The site average of $e^{2iq_jp}$ vanishes unless $2q_j\equiv0$, which is the excluded set, so $r_p$ averages to zero. The site average of $r_p^2=|r_p|^2$ keeps only pairs with $2j\equiv2j'$ modulo $N$, at most two values of $j'$ for each $j$, and is at most $2\max|a|^4/N$. The site average of $v_p^2$ is therefore $\bar v^2+O(1/N)$. Finally $\bar v$ is the site average of $d^2$ in the special configuration, which equals $\langle d^2\rangle+O(1/N)$ by conclusion (iii). Hence
\begin{equation}
\mathrm E\Big[\frac1N\sum_pd_p^4\Big]=3\langle d^2\rangle^2+O(1/N).
\end{equation}
At $N=1024$ the mean ratio over 400 draws is $2.981$; the program asserts a distance from $3$ below $0.1$. Most of the difference from $3$ is sampling noise, of order $0.01$: the expression for $\mathrm E\,d_p^4$ above evaluates to a ratio of about $3-4.6/N$, or $2.9955$ at this size. The factor three missing for one mode now comes from the pairings among many modes. This derivation covers the fourth moment of one bond, on average over $\eta$. A single draw scatters about that mean, and for a general nonlinear observable the evidence here is numerical.

\section{The full gap at $N=64$}

The reference is a Monte Carlo average of the exact gap over Gaussian $z$ with the covariance \eqref{eq:cov}. Each of 800 samples is evaluated at $u$ and $-u$; from the pair mean the known $O_2(z)$ of \eqref{eq:O2} is subtracted and $\langle O_2\rangle$ is added back, which leaves the expectation unchanged and confines the noise to fourth and higher orders. All shifts are relative to the static average gap.
\begin{center}
\begin{tabular}{lcc}
 & shift (Ha) & shift (meV)\\
quadratic average & $1.68534\times10^{-3}$ & $45.86$\\
Monte Carlo, full & $1.69087\times10^{-3}$ & $46.01$\\
pair, periodic signs & $1.71212\times10^{-3}$ & $46.59$\\
pair, one random $\eta$ & $1.69184\times10^{-3}$ & $46.04$
\end{tabular}
\end{center}
The statistical error of the Monte Carlo value is $7\times10^{-8}$ Ha. The thermal contribution beyond second order is $1.69087\times10^{-3}-1.68534\times10^{-3}=5.5\times10^{-6}$ Ha, or 0.3 per cent of the quadratic shift, of the order suggested by $(\beta d)^2\sim10^{-2}$.

Both special pairs have the same quadratic part, $\langle O_2\rangle+\epsilon=1.685344\times10^{-3}+8.4\times10^{-8}=1.68543\times10^{-3}$ Ha, so they differ only at fourth and higher even orders. For periodic signs that remainder is $1.71212\times10^{-3}-1.68543\times10^{-3}=2.67\times10^{-5}$ Ha, about five times the thermal one, and the error relative to Monte Carlo is $2.1\times10^{-5}$ Ha, or 1.3 per cent of the full shift. Scaling the fourth-moment ratio to this size gives $141.88/4\approx35$, about twelve times the thermal value of three. The remainder of the gap is enhanced less than that. It involves both bonds, products over several bonds and orders above the fourth, and the program does not resolve these parts.

For random common signs the single pair shown is off by $1.0\times10^{-6}$ Ha relative to Monte Carlo. Over 50 draws the root-mean-square error is $1.27\times10^{-6}$ Ha, an estimate uncertain by 10 to 20 per cent with so few draws and in any case under $0.1$ per cent of the full shift, and the program asserts that it is less than half the error of the periodic pair. The mean of the draws, $1.69074\times10^{-3}$ Ha, lies $1.3\times10^{-7}$ Ha below the Monte Carlo value, within the standard error of the mean, roughly $1.27\times10^{-6}/\sqrt{50}=1.8\times10^{-7}$ Ha. At this size and in this model the cross-term error $\epsilon$ is the smallest of the errors of the special configuration: it is fifteen to twenty times below the scatter of the higher orders, about seventy-five times below the finite-size shift $A/N$, and four orders of magnitude below the linear term that the reversed partner removes.

The printed output of the program follows; its listing is not included.

\section*{Table of computed values}
\begin{verbatim}
Delta = 0.05 Ha, t1 = 0.1 Ha, t2 = 0.07 Ha, beta = 1.0 1/bohr
K1 = 0.15, K2 = 0.1 Ha/bohr^2; M_A = 40000, M_B = 80000 m_e
T = 300 K, kT = 9.50043e-04 Ha, seed = 7
omega_opt(0) = 3.06186e-03 Ha, sigma = 13.2985 sqrt(m_e) bohr
omega_ac(pi) = 1.70068e-03 Ha, omega_opt(pi) = 2.54611e-03 Ha
rms bond stretch N=64: 0.0959, 0.1112 bohr
d(NO)/dd: -0.14912, -0.05601 Ha/bohr
4-mode model: average -0.9208, best single error 0.0740, best pair error 0.1252
<O2> N=32 from real-space modes = 1.6789673e-03 Ha
F(pi) = -1.8805e-04 Ha, max|F| = 1.8805e-04 Ha
kink slope c = -1.09915e-04 Ha/rad, zone average of F = -1.09086e-04 Ha
N=32: <O2> = 1.6789673e-03 Ha, eps = 3.1481e-07 Ha, -pi c/N^2 = 3.3722e-07 Ha
N=32: bound = 2.938e-05 Ha, eps equal signs = -1.08974e-04 Ha, |O1| = 1.3403e-03 Ha
N=64: <O2> = 1.6853438e-03 Ha, eps = 8.4375e-08 Ha, -pi c/N^2 = 8.4304e-08 Ha
N=64: bound = 1.469e-05 Ha, eps equal signs = -1.09058e-04 Ha, |O1| = 9.4777e-04 Ha
N=128: <O2> = 1.6885320e-03 Ha, eps = 2.1083e-08 Ha, -pi c/N^2 = 2.1076e-08 Ha
N=128: bound = 7.346e-06 Ha, eps equal signs = -1.09079e-04 Ha, |O1| = 6.7017e-04 Ha
d^4 ratio periodic signs: N=256 141.88, N=512 283.47; random eta N=1024 2.981
static average gap = 0.250771 Ha = 6823.8 meV
N=64 quadratic shift = 1.68534e-03 Ha = 45.861 meV
N=64 Monte Carlo full shift = 1.69087e-03 +- 7.0e-08 Ha = 46.011 meV
N=64 ZG pair, periodic signs = 1.71212e-03 Ha = 46.589 meV
N=64 ZG pair, one random eta = 1.69184e-03 Ha = 46.037 meV
N=64 random eta, 50 draws: mean = 1.69074e-03 Ha, rms error = 1.27e-06 Ha
2D 34x32 (model units): eps = 0.14359, bound = 0.22137, equal signs = 2.47368
2D 66x64 (model units): eps = 0.07397, bound = 0.11391, equal signs = 2.47368
\end{verbatim}
